# Open-circuit polarisation of an improper ferroelectric film with Q³P coupling: a program that tests the result

```python
"""Improper ferroelectric film: open circuit reduces P but does not remove it
while the nonpolar distortion Q persists in a polar phase.

Energy density (J/m^3), q = Q/Q0, phase phi, polar-mode polarisation P (C/m^2):
 f = a q^2/2 + b q^4/4 + (c + cp cos 6phi) q^6/6
     - g q^3 cos(3phi) P + (alpha + h q^2) P^2/2  + kappa P^2/2
kappa = 0 in short circuit, 1/(eps0 eps_b) in open circuit (D = 0).
Result under test: P = g q^3/(alpha + h q^2 + kappa) at the polar minimum,
nonzero if cp < 3 g^2/(2 (alpha + h q^2 + kappa)); otherwise P can vanish.
All parameters are round model values, not those of a computed material.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize, minimize_scalar

eps0, e, kB, hbar, m_e = (const.epsilon_0, const.e, const.k,
                          const.hbar, const.m_e)
Q0 = 0.1e-9                      # m, unit of the distortion
a0, b, c, cp0 = -4e9, 4e9, 4e8, 2e7   # J/m^3
g0 = 1e9                         # V/m
alpha, h = 4e9, 1e10             # m/F
eps_b = 10.0
kappa_open = 1 / (eps0 * eps_b)
d_film = 2e-9                    # m
gap_length = 0.02e-9             # m, vacuum-equivalent screening gap
band_gap = 1.5                   # eV, rough
temperature = 300.0              # K
stiffness = 1e-10                # J/m, energy stiffness/2 * (grad phi)^2
cutoff_length = 0.6e-9           # m, shortest phase modulation scale


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---- full energy in Cartesian components of q; no variable eliminated ----
P_UNIT, E_UNIT = 0.1, 1e9
x, y, p, sa, scp, sk, sg = sp.symbols("x y p a cp kappa g", real=True)
q2 = x**2 + y**2
cubic = x**3 - 3 * x * y**2      # q^3 cos(3 phi)
Ps = P_UNIT * p
full = (sa * q2 / 2 + b * q2**2 / 4 + c * q2**3 / 6
        + scp * (2 * cubic**2 - q2**3) / 6 - sg * cubic * Ps
        + (alpha + h * q2 + sk) * Ps**2 / 2) / E_UNIT
variables, arguments = (x, y, p), (x, y, p, sa, scp, sk, sg)
energy_fn = sp.lambdify(arguments, full, "numpy")
grad_fn = sp.lambdify(arguments, [sp.diff(full, v) for v in variables], "numpy")
hess_fn = sp.lambdify(arguments, sp.hessian(full, variables), "numpy")


def newton(point, pars, active, steps):
    point = np.array(point, float)
    for _ in range(steps):
        grad = np.array(grad_fn(*point, *pars), float)[active]
        hess = np.array(hess_fn(*point, *pars), float)[np.ix_(active, active)]
        point[active] -= np.linalg.solve(hess, grad)
    return point


def direct_minimum(kappa, cp=cp0, a=a0, g=g0):
    """Lowest minimum of the full energy: q, |P|, energy density."""
    pars, best = (a, cp, kappa, g), None
    for start in ([1, .1, .3], [.1, 1, .1], [.3, .8, -.3], [.2, .05, .05]):
        res = minimize(lambda v: energy_fn(*v, *pars), start,
                       jac=lambda v: np.array(grad_fn(*v, *pars), float),
                       hess=lambda v: np.array(hess_fn(*v, *pars), float),
                       method="trust-exact", options={"gtol": 1e-8})
        v = newton(res.x, pars, [0, 1, 2], 4)
        if np.linalg.eigvalsh(np.array(hess_fn(*v, *pars), float))[0] <= 0:
            continue
        value = energy_fn(*v, *pars)
        if best is None or value < best[2]:
            best = (np.hypot(v[0], v[1]), abs(v[2]) * P_UNIT, value)
    assert best is not None
    return best[0], best[1], best[2] * E_UNIT


def polar_formula(kappa, cp=cp0, a=a0):
    """Reduced amplitude equation on the polar branch: q, P, energy."""
    B = alpha + kappa
    s = brentq(lambda s: a + b * s + (c + cp) * s**2
               - g0**2 * s**2 * (3 * B + 2 * h * s) / (B + h * s)**2,
               0, 3, xtol=1e-14)
    stiff = B + h * s
    U = (a * s / 2 + b * s**2 / 4 + (c + cp) * s**3 / 6
         - g0**2 * s**3 / (2 * stiff))
    return np.sqrt(s), g0 * s**1.5 / stiff, U


# ---- reduction without removal: direct minimisation against formulas ----
scan = []
for fraction in (0, .25, .5, .75, 1):
    direct = direct_minimum(fraction * kappa_open)
    assert np.allclose(direct, polar_formula(fraction * kappa_open), rtol=1e-6)
    scan.append(direct)
scan = np.array(scan)
assert np.all(np.diff(scan[:, 1]) < 0) and np.all(np.diff(scan[:, 0]) < 0)
(q_sc, P_sc, U_sc), (q_oc, P_oc, U_oc) = scan[0], scan[-1]
s_inf = (-b + np.sqrt(b**2 - 4 * a0 * (c + cp0))) / (2 * (c + cp0))
P_bound = g0 * s_inf**1.5 / (alpha + h * s_inf + kappa_open)
assert 0 < P_bound <= P_oc < P_sc and q_oc > np.sqrt(s_inf)
q_uncoupled, P_uncoupled, _ = direct_minimum(0, cp=-cp0, g=0.0)
assert q_uncoupled > 0.5 and P_uncoupled < 1e-10

# ---- onset of Q is not moved by the circuit; P follows |a|^(3/2) ----
for kappa in (0, kappa_open):
    assert direct_minimum(kappa, a=4e7)[0] < 1e-6
    assert direct_minimum(kappa, a=-4e7)[0] > 0.05


def onset_P(a, kappa):
    return newton([np.sqrt(-a / b), 0, 0], (a, cp0, kappa, g0),
                  [0, 2], 12)[2] * P_UNIT


exponents = [np.log10(onset_P(-4e6, k) / onset_P(-4e5, k))
             for k in (0, kappa_open)]
onset_ratio = onset_P(-4e5, kappa_open) / onset_P(-4e5, 0)
assert np.allclose(exponents, 1.5, atol=0.01)
assert np.isclose(onset_ratio, alpha / (alpha + kappa_open), rtol=0.005)


# ---- phase threshold and a case where open circuit removes P ----
def threshold(kappa):
    def mismatch(cp):
        k6 = c - cp
        s = (-b + np.sqrt(b**2 - 4 * a0 * k6)) / (2 * k6)
        return cp - 1.5 * g0**2 / (alpha + h * s + kappa)
    return brentq(mismatch, 1e6, 3e8)


for kappa in (0, kappa_open):
    assert direct_minimum(kappa, cp=0.98 * threshold(kappa))[1] > 0.01
    assert direct_minimum(kappa, cp=1.02 * threshold(kappa))[1] < 1e-8
cp_bad = 8e7
bad_sc, bad_oc = direct_minimum(0, cp_bad), direct_minimum(kappa_open, cp_bad)
assert bad_sc[1] > 0.01 and bad_oc[1] < 1e-8 and bad_oc[0] > 0.5


# ---- imperfect electrodes: fields from the boundary conditions ----
def kappa_gap(d):
    return gap_length / (eps0 * (d + eps_b * gap_length))


for d in (1e-9, 5e-9):
    E_f, E_g = np.linalg.solve([[d / gap_length, 1], [eps_b, -1]],
                               [0, -P_sc / eps0])
    field_energy = eps0 * (eps_b * E_f**2 * d + E_g**2 * gap_length) / 2
    assert np.isclose(E_f, -kappa_gap(d) * P_sc)
    assert np.isclose(field_energy, kappa_gap(d) * P_sc**2 * d / 2)
assert np.isclose(direct_minimum(kappa_gap(1e-14))[1], P_oc, rtol=1e-3)

# ---- contrast: proper ferroelectric -alpha_p P^2/2 + beta_p P^4/4 ----
alpha_p, beta_p = 1e9, 2e11


def proper_P(kappa):
    return minimize_scalar(
        lambda P: (kappa - alpha_p) * P**2 / 2 + beta_p * P**4 / 4,
        bounds=(0, 0.2), method="bounded", options={"xatol": 1e-10}).x


d_crit = gap_length * (1 / (eps0 * alpha_p) - eps_b)
assert proper_P(kappa_gap(1.05 * d_crit)) > 0.005
assert proper_P(kappa_gap(0.95 * d_crit)) < 1e-5
assert proper_P(kappa_open) < 1e-5

# ---- open-circuit field and total polarisation ----
E_oc = -P_oc / (eps0 * eps_b)
P_total = P_oc + eps0 * (eps_b - 1) * E_oc
assert np.isclose(P_total, P_oc / eps_b)
drop = abs(E_oc) * d_film
d_gap = band_gap / abs(E_oc)

# ---- neglected: thermally excited charge at the two faces ----
kT = kB * temperature
dos = m_e / (np.pi * hbar**2)
half_gap = (band_gap - drop) * e / 2
sheet = dos * kT * np.log1p(np.exp(-half_gap / kT))
sheet_quad = dos * kT * quad(
    lambda t: 1 / (np.exp(t + half_gap / kT) + 1), 0, 40)[0]
assert np.isclose(sheet, sheet_quad, rtol=1e-6)

# ---- neglected: stripe domains ----
A_oc = alpha + h * q_oc**2 + kappa_open
K = q_oc**6 * (g0**2 / (2 * A_oc) - cp0 / 3)    # angular barrier


def relaxed_energy(phi):
    xy = (q_oc * np.cos(phi), q_oc * np.sin(phi))
    return minimize_scalar(lambda t: energy_fn(
        *xy, t, a0, cp0, kappa_open, g0)).fun * E_UNIT


assert np.isclose(relaxed_energy(0.2) - relaxed_energy(0.0),
                  K * np.sin(0.6)**2, rtol=1e-4)
wall = 2 / 3 * np.sqrt(2 * stiffness * K)
nodes, length = 240, 6.0
dx = length / nodes


def chain(inner):
    phi = np.concatenate(([0], inner, [np.pi / 3]))
    step = np.diff(phi)
    value = np.sum(step**2) / (2 * dx) + dx * np.sum(np.sin(3 * phi)**2)
    return value, (step[:-1] - step[1:]) / dx + 3 * dx * np.sin(6 * inner)


relaxed = minimize(chain, np.linspace(0, np.pi / 3, nodes + 1)[1:-1], jac=True,
                   method="L-BFGS-B", options={"maxiter": 5000, "maxfun": 9000})
assert np.isclose(relaxed.fun * np.sqrt(stiffness * K), wall, rtol=5e-3)


def face_potential(k, d):
    """Face potential per unit sheet charge wave (+ top, - bottom)."""
    return 1 / (eps0 * k * (1 + eps_b / np.tanh(k * d / 2)))


# finite-difference Poisson solution of one charge harmonic
k_test, n_in, n_out = np.pi / 3e-9, 200, 1200
dz = d_film / n_in
eps_cell = np.r_[np.ones(n_out), eps_b * np.ones(n_in), np.ones(n_out)] * eps0
left, right = eps_cell[:-1], eps_cell[1:]
bands = np.zeros((3, len(left)))
bands[0, 1:] = -right[:-1] / dz
bands[2, :-1] = -left[1:] / dz
bands[1] = (left + right) / dz + k_test**2 * dz * (left + right) / 2
charge = np.zeros(len(left))
charge[n_out - 1], charge[n_out + n_in - 1] = -1, 1
potential = solve_banded((1, 1), bands, charge)
assert np.isclose(potential[n_out + n_in - 1],
                  face_potential(k_test, d_film), rtol=2e-3)

odd = np.arange(1, 4002, 2)


def kappa_stripe(w, d):
    return np.sum(16 / (np.pi * odd)**2
                  * face_potential(odd * np.pi / w, d)) / d


assert np.isclose(kappa_stripe(1e-3, d_film), kappa_open, rtol=2e-3)


def stripe_excess(w, d):
    """Stripe minus single-domain energy density, open circuit, uniform |P|."""
    return polar_formula(kappa_stripe(w, d))[2] + wall / w - U_oc


widths = np.geomspace(2e-9, 200e-9, 40)
assert min(stripe_excess(w, d_film) for w in widths) > 0
d_stripe = next(d for d in np.arange(2, 60) * 1e-9
                if min(stripe_excess(w, d) for w in widths) < 0)
w_best = min(widths, key=lambda w: stripe_excess(w, d_stripe))
P_stripe = polar_formula(kappa_stripe(w_best, d_stripe))[1]
assert P_oc < P_stripe < P_sc

# ---- neglected: thermal phase fluctuations uniform through the film ----
k_max = np.pi / cutoff_length
phase_var = kT / (4 * np.pi * stiffness * d_film) * np.log1p(
    stiffness * k_max**2 / (18 * K))
var_quad = kT / d_film * k_max**2 / (2 * np.pi) * quad(
    lambda t: t / (stiffness * (k_max * t)**2 + 18 * K), 0, 1)[0]
assert np.isclose(phase_var, var_quad, rtol=1e-6)
fluctuation_loss = 1 - np.exp(-4.5 * phase_var)

# ---- printed numbers ----
uC = 100.0                       # C/m^2 to uC/cm^2
show("Input Q0", Q0 * 1e9, "nm")
for name, val in (("a", a0), ("b", b), ("c", c), ("c'", cp0)):
    show("Input " + name, val / 1e6, "MJ/m^3")
show("Input g", g0 / 1e8, "MV/cm")
show("Input alpha", alpha, "m/F")
show("Input h", h, "m/F")
show("Input background permittivity", eps_b)
show("Input film thickness", d_film * 1e9, "nm")
show("Open-circuit kappa", kappa_open, "m/F")
show("Static permittivity at fixed Q, short circuit",
     eps_b + 1 / (eps0 * (alpha + h * q_sc**2)))
show("Q short circuit", q_sc * Q0 * 1e9, "nm", 6)
show("Q open circuit", q_oc * Q0 * 1e9, "nm", 6)
show("P short circuit", P_sc * uC, "uC/cm^2")
show("P open circuit", P_oc * uC, "uC/cm^2")
show("Lower bound on P open circuit", P_bound * uC, "uC/cm^2")
show("Ratio P open/short", P_oc / P_sc)
A_sc = alpha + h * q_sc**2
show("Same ratio with Q frozen", A_sc / (A_sc + kappa_open))
show("Total polarisation open circuit", P_total * uC, "uC/cm^2")
show("Energy cost of open circuit", (U_oc - U_sc) / 1e6, "MJ/m^3")
show("Onset exponent short circuit", exponents[0])
show("Onset exponent open circuit", exponents[1])
show("Onset ratio P open/short", onset_ratio)
show("Fixed-amplitude c' threshold short circuit", threshold(0) / 1e6, "MJ/m^3")
show("Fixed-amplitude c' threshold open circuit", threshold(kappa_open) / 1e6, "MJ/m^3")
show("Counterexample c'", cp_bad / 1e6, "MJ/m^3")
show("Counterexample P short circuit", bad_sc[1] * uC, "uC/cm^2")
print(f"Counterexample P open circuit: {bad_oc[1] * uC:.4f} uC/cm^2")
show("Counterexample Q open circuit", bad_oc[0] * Q0 * 1e9, "nm")
show("Input screening gap", gap_length * 1e9, "nm")
for d in (1e-9, 2e-9, 5e-9, 20e-9):
    print(f"Electroded film {d * 1e9:.0f} nm: improper P "
          f"{direct_minimum(kappa_gap(d))[1] * uC:.3f}, proper P "
          f"{proper_P(kappa_gap(d)) * uC:.3f} uC/cm^2")
show("Input proper alpha_p", alpha_p, "m/F")
show("Input proper beta_p", beta_p, "m^5/(F C^2)")
show("Proper critical thickness", d_crit * 1e9, "nm")
show("Open-circuit field magnitude", abs(E_oc) / 1e8, "MV/cm")
show("Potential drop across film", drop, "V")
show("Input rough band gap", band_gap, "eV")
show("Thickness where drop equals gap", d_gap * 1e9, "nm")
show("Input temperature", temperature, "K")
show("Thermal face charge / P open circuit", sheet * e / P_oc, "", 2)
show("Input phase stiffness", stiffness, "J/m")
show("Angular barrier open circuit", K / 1e6, "MJ/m^3")
show("Domain-wall energy", wall * 1e3, "mJ/m^2")
show("Stripe excess, 5 nm stripes in 2 nm film, uniform |P|",
     stripe_excess(5e-9, d_film) / 1e6, "MJ/m^3", 3)
show("First whole-nm thickness where a scanned width wins, uniform |P|", d_stripe * 1e9, "nm")
show("Stripe width there (widest scanned)", w_best * 1e9, "nm", 2)
show("Local P in those stripes", P_stripe * uC, "uC/cm^2", 3)
show("Input fluctuation cutoff length", cutoff_length * 1e9, "nm")
show("Loss of mean cos(3 phi), thickness-uniform modes only", 100 * fluctuation_loss, "%", 2)
print("success")
```

It prints:

```
Input Q0: 0.1 nm
Input a: -4000 MJ/m^3
Input b: 4000 MJ/m^3
Input c: 400 MJ/m^3
Input c': 20 MJ/m^3
Input g: 10 MV/cm
Input alpha: 4e+09 m/F
Input h: 1e+10 m/F
Input background permittivity: 10
Input film thickness: 2 nm
Open-circuit kappa: 1.129e+10 m/F
Static permittivity at fixed Q, short circuit: 18.4
Q short circuit: 0.0971828 nm
Q open circuit: 0.0965366 nm
P short circuit: 6.827 uC/cm^2
P open circuit: 3.655 uC/cm^2
Lower bound on P open circuit: 3.57 uC/cm^2
Ratio P open/short: 0.5354
Same ratio with Q frozen: 0.5435
Total polarisation open circuit: 0.3655 uC/cm^2
Energy cost of open circuit: 14.12 MJ/m^3
Onset exponent short circuit: 1.499
Onset exponent open circuit: 1.5
Onset ratio P open/short: 0.2616
Fixed-amplitude c' threshold short circuit: 112.2 MJ/m^3
Fixed-amplitude c' threshold open circuit: 61.06 MJ/m^3
Counterexample c': 80 MJ/m^3
Counterexample P short circuit: 6.761 uC/cm^2
Counterexample P open circuit: 0.0000 uC/cm^2
Counterexample Q open circuit: 0.09647 nm
Input screening gap: 0.02 nm
Electroded film 1 nm: improper P 5.972, proper P 0.000 uC/cm^2
Electroded film 2 nm: improper P 6.333, proper P 0.000 uC/cm^2
Electroded film 5 nm: improper P 6.609, proper P 5.318 uC/cm^2
Electroded film 20 nm: improper P 6.769, proper P 6.664 uC/cm^2
Input proper alpha_p: 1e+09 m/F
Input proper beta_p: 2e+11 m^5/(F C^2)
Proper critical thickness: 2.059 nm
Open-circuit field magnitude: 4.128 MV/cm
Potential drop across film: 0.8256 V
Input rough band gap: 1.5 eV
Thickness where drop equals gap: 3.634 nm
Input temperature: 300 K
Thermal face charge / P open circuit: 1e-06
Input phase stiffness: 1e-10 J/m
Angular barrier open circuit: 11.05 MJ/m^3
Domain-wall energy: 31.33 mJ/m^2
Stripe excess, 5 nm stripes in 2 nm film, uniform |P|: 4.03 MJ/m^3
First whole-nm thickness where a scanned width wins, uniform |P|: 5 nm
Stripe width there (widest scanned): 2e+02 nm
Local P in those stripes: 3.69 uC/cm^2
Input fluctuation cutoff length: 0.6 nm
Loss of mean cos(3 phi), thickness-uniform modes only: 2 %
success
```
